# Why Protonation of Nitrogen Eases Heterolytic Cleavage of the Silicon–Nitrogen Bond: a numerical check

```python
"""
Result under test: N-protonation of silylamine lengthens its Si-N bond and
lowers its heterolytic dissociation energy, in the gas and in a water model.
  neutral: SiH3NH2  -> SiH3+ + NH2-     energy D0
  cation:  SiH3NH3+ -> SiH3+ + NH3      energy D+
D = electronic energy of relaxed fragments minus that of the relaxed parent.
Proton affinity PA(B) = E(B) - E(BH+), also purely electronic.
Geometry: HF, def2-SVP on Si, N, O and 6-31G on H.
Energy: frozen-core MP2, def2-SVP on Si, H and aug-cc-pVDZ on N, O.
Internal units are hartree and bohr; printed units are given on each line.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"   # must precede the numerical imports
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, solve_triangular
from scipy.optimize import minimize
from scipy.special import erf
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
EV = const.physical_constants["Hartree energy in eV"][0]
KJ = const.e * const.N_A / 1000.0
small_names = {"H": "6-31g", "N": "def2-svp", "O": "def2-svp",
               "Si": "def2-svp"}
large_names = {"H": "def2-svp", "N": "aug-cc-pvdz", "O": "aug-cc-pvdz",
               "Si": "def2-svp"}
SMALL = {s: gto.basis.load(b, s) for s, b in small_names.items()}
LARGE = {s: gto.basis.load(b, s) for s, b in large_names.items()}


def build(symbols, xyz, charge, spin, basis):
    atoms = [(s, tuple(r)) for s, r in zip(symbols, xyz)]
    used = {s: basis[s] for s in set(symbols)}
    return gto.M(atom=atoms, unit="Bohr", charge=charge, spin=spin,
                 basis=used, verbose=0)


def run_hf(mol, guess=None):
    field = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    field.conv_tol = 1e-9
    field.kernel(dm0=guess)
    assert field.converged
    return field


def run_mp2(field):
    """Frozen-core MP2 total energy."""
    core = {"H": 0, "N": 1, "O": 1, "Si": 5}
    mol = field.mol
    frozen = sum(core[mol.atom_symbol(i)] for i in range(mol.natm))
    return field.e_tot + mp.MP2(field, frozen=frozen).run().e_corr


def relax(symbols, start, charge, spin):
    """BFGS with analytic forces; a spring model only scales coordinates."""
    x0 = np.array(start, float) / BOHR
    n = len(x0)
    model = 0.02 * np.eye(3 * n)
    for i in range(n):
        for j in range(i):
            d = x0[i] - x0[j]
            r = np.linalg.norm(d)
            both_h = symbols[i] == "H" and symbols[j] == "H"
            if r < 4.0 and not both_h:
                k = 0.5 * (1.9 / r) ** 2.5
            else:
                k = 0.1 * (3.0 / r) ** 2 if r < 5.2 else 0.0
            row = np.zeros(3 * n)
            row[3 * i:3 * i + 3] = d / r
            row[3 * j:3 * j + 3] = -d / r
            model += k * np.outer(row, row)
    low = np.linalg.cholesky(model)
    memory = {"dm": None}

    def position(y):
        return x0 + solve_triangular(low.T, y, lower=False).reshape(n, 3)

    def energy_and_slope(y):
        mol = build(symbols, position(y), charge, spin, SMALL)
        field = run_hf(mol, memory["dm"])
        memory["dm"] = np.asarray(field.make_rdm1())
        memory["field"] = field
        force = field.nuc_grad_method().kernel().ravel()
        return field.e_tot, solve_triangular(low, force, lower=True)

    found = minimize(energy_and_slope, np.zeros(3 * n), jac=True,
                     method="BFGS", options={"gtol": 7e-4, "maxiter": 40})
    assert np.max(np.abs(found.jac)) < 2e-3
    return position(found.x), memory["field"]


def cap(height, bond, tilt, phase=0.0):
    """Three H around the z axis; tilt is measured from +z in degrees."""
    t = np.radians(tilt)
    p = np.radians(phase + np.array([0.0, 120.0, 240.0]))
    return [[bond * np.sin(t) * np.cos(a), bond * np.sin(t) * np.sin(a),
             height + bond * np.cos(t)] for a in p]


def bent(bond, angle):
    h = np.radians(angle / 2)
    return [[0, 0, 0], [bond * np.sin(h), 0, bond * np.cos(h)],
            [-bond * np.sin(h), 0, bond * np.cos(h)]]


origin = [[0.0, 0.0, 0.0]]
amine_start = (origin + [[0, 0, 1.72]] + cap(0, 1.48, 109, 90)
               + [[0.84, 0.10, 2.22], [-0.84, 0.10, 2.22]])
ammonium_start = (origin + [[0, 0, 1.91]] + cap(0, 1.46, 105)
                  + cap(1.91, 1.01, 69, 60))
# name: (symbols, starting coordinates in angstrom, charge, unpaired spins)
species = {
    "SiH3NH2": (["Si", "N"] + ["H"] * 5, amine_start, 0, 0),
    "SiH3NH3+": (["Si", "N"] + ["H"] * 6, ammonium_start, 1, 0),
    "SiH3+": (["Si"] + ["H"] * 3, origin + cap(0, 1.455, 90), 1, 0),
    "NH3": (["N"] + ["H"] * 3, origin + cap(0, 1.00, 68), 0, 0),
    "NH2-": (["N", "H", "H"], bent(1.03, 101), -1, 0),
    "H2O": (["O", "H", "H"], bent(0.95, 105.5), 0, 0),
    "H3O+": (["O"] + ["H"] * 3, origin + cap(0, 0.97, 75), 1, 0),
    "SiH3": (["Si"] + ["H"] * 3, origin + cap(0, 1.48, 72), 0, 1),
    "NH2": (["N", "H", "H"], bent(1.01, 104), 0, 1),
    "NH3+": (["N"] + ["H"] * 3, origin + cap(0, 1.01, 90), 1, 1),
}
shape, small_field, hf_field, e_hf, e_mp2 = {}, {}, {}, {}, {}
for name, (symbols, start, charge, spin) in species.items():
    shape[name], small_field[name] = relax(symbols, start, charge, spin)
    mol = build(symbols, shape[name], charge, spin, LARGE)
    hf_field[name] = run_hf(mol)
    e_hf[name] = hf_field[name].e_tot
    e_mp2[name] = run_mp2(hf_field[name])


def change(products, reactants, table):
    """Reaction energy in eV."""
    return EV * (sum(table[p] for p in products)
                 - sum(table[r] for r in reactants))


def mass(name):
    return hf_field[name].mol.atom_mass_list(isotope_avg=True).sum()


# Bond length: forces against an independent energy scan, then MP2 scan.
def scan_bond(name):
    symbols, _, charge, spin = species[name]
    xyz = shape[name]
    axis = xyz[1] - xyz[0]
    length = np.linalg.norm(axis)
    axis = axis / length
    shifts = np.array([-0.09, -0.03, 0.03, 0.09]) / BOHR
    central = small_field[name]
    density = np.asarray(central.make_rdm1())
    energies = []
    for shift in shifts:
        moved = xyz.copy()
        moved[[0, 2, 3, 4]] -= shift * axis
        field = run_hf(build(symbols, moved, charge, spin, SMALL), density)
        energies.append([field.e_tot, run_mp2(field)])
    minima, stiffness = [], []
    for column in np.array(energies).T:
        curve = np.poly1d(np.polyfit(shifts, column - column[1], 3))
        roots = curve.deriv().r
        roots = roots[np.abs(roots.imag) < 1e-8].real
        best = roots[np.argmin(np.abs(roots))]
        minima.append((length + best) * BOHR)
        stiffness.append(curve.deriv(2)(best))
        assert abs(best) < 0.09 / BOHR and stiffness[-1] > 0
    ps = density @ central.get_ovlp()
    parts = central.mol.aoslice_by_atom()
    si, ni = slice(*parts[0, 2:]), slice(*parts[1, 2:])
    index = np.sum(ps[si, ni] * ps[ni, si].T)
    return length * BOHR, minima, stiffness, index


def angle_sum(name):
    """Sum of the angles Si-N-H, Si-N-H and H-N-H for two of the H atoms."""
    xyz = shape[name]
    arms = [xyz[i] - xyz[1] for i in (0, 5, 6)]
    arms = [a / np.linalg.norm(a) for a in arms]
    return sum(np.degrees(np.arccos(arms[i] @ arms[j]))
               for i, j in ((0, 1), (0, 2), (1, 2)))


scan = {name: scan_bond(name) for name in ("SiH3NH2", "SiH3NH3+")}
for length, minima, stiffness, index in scan.values():
    assert abs(length - minima[0]) < 0.005
for level in (0, 1):
    assert (scan["SiH3NH3+"][1][level]
            > scan["SiH3NH2"][1][level] + 0.05)
assert scan["SiH3NH3+"][2][1] < scan["SiH3NH2"][2][1]
assert scan["SiH3NH3+"][3] < scan["SiH3NH2"][3]

# Dissociation energies and competing homolysis.
neutral_cut = (["SiH3+", "NH2-"], ["SiH3NH2"])
cation_cut = (["SiH3+", "NH3"], ["SiH3NH3+"])
d0, dp = change(*neutral_cut, e_mp2), change(*cation_cut, e_mp2)
d0_hf, dp_hf = change(*neutral_cut, e_hf), change(*cation_cut, e_hf)
hom0 = change(["SiH3", "NH2"], ["SiH3NH2"], e_mp2)
homp = change(["SiH3", "NH3+"], ["SiH3NH3+"], e_mp2)
pa_amide = change(["NH2-"], ["NH3"], e_mp2)
pa_amine = change(["SiH3NH2"], ["SiH3NH3+"], e_mp2)
transfer_sides = (["SiH3NH3+", "H2O"], ["SiH3NH2", "H3O+"])
transfer = change(*transfer_sides, e_mp2)
assert 0 < dp < d0 and 0 < dp_hf < d0_hf
assert hom0 < d0 and dp < homp
assert transfer < 0


# Electrostatic potential of a closed-shell molecule.
def potential(field, points):
    mol = field.mol
    points = np.ascontiguousarray(points)
    gaps = np.linalg.norm(points[:, None] - mol.atom_coords()[None], axis=2)
    integrals = mol.intor("int1e_grids", grids=points)
    density = np.asarray(field.make_rdm1())
    electrons = integrals.reshape(len(points), -1) @ density.ravel()
    return (mol.atom_charges() / gaps).sum(axis=1) - electrons


def site_energy(parent, charge):
    """Unit positive charge at the Si site, N fragment frozen, in eV."""
    symbols, xyz = species[parent][0], shape[parent]
    keep = [1] + list(range(5, len(symbols)))
    mol = build([symbols[i] for i in keep], xyz[keep], charge, 0, LARGE)
    return EV * potential(run_hf(mol), xyz[:1])[0]


site_amide = site_energy("SiH3NH2", -1)
site_ammonia = site_energy("SiH3NH3+", 0)
site_gap = site_ammonia - site_amide
assert 0.5 < site_gap / (d0 - dp) < 1.5

# Distant SiH3+ and NH3 must attract as a charge and a neutral molecule.
distance = 20.0
ammonia = shape["NH3"] - shape["NH3"][0]
outward = ammonia[1:].sum(axis=0)
outward = -outward / np.linalg.norm(outward)
silyl = shape["SiH3+"] - shape["SiH3+"][0]
normal = np.cross(silyl[1], silyl[2])
normal = normal / np.linalg.norm(normal)
# Rotate the silyl plane so that its normal lies along the lone pair.
if normal @ outward < 0:
    normal = -normal
v = np.cross(normal, outward)
cross = np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])
turn = np.eye(3) + cross + cross @ cross / (1 + normal @ outward)
silyl = silyl @ turn.T + distance * outward
part_a = run_hf(build(species["SiH3+"][0], silyl, 1, 0, SMALL))
part_b = run_hf(build(species["NH3"][0], ammonia, 0, 0, SMALL))
pair_mol = build(species["SiH3+"][0] + species["NH3"][0],
                 np.vstack([silyl, ammonia]), 1, 0, SMALL)
pair = run_hf(pair_mol, block_diag(part_a.make_rdm1(), part_b.make_rdm1()))
far_direct = EV * (pair.e_tot - part_a.e_tot - part_b.e_tot)
far_law = EV * potential(part_b, silyl[:1])[0]
assert far_direct < 0 and abs(far_direct / far_law - 1) < 0.08


# Conductor-like cavity with slightly smeared surface charges.
def surface(centres, radii, count=110):
    k = np.arange(count) + 0.5
    z = 1 - 2 * k / count
    phi = np.pi * (1 + np.sqrt(5)) * k
    rho = np.sqrt(1 - z * z)
    unit = np.column_stack([rho * np.cos(phi), rho * np.sin(phi), z])
    points, areas = [], []
    for i, (centre, radius) in enumerate(zip(centres, radii)):
        trial = centre + radius * unit
        free = np.ones(count, bool)
        for j in range(len(radii)):
            if j != i:
                gap = np.linalg.norm(trial - centres[j], axis=1)
                free &= gap >= radii[j]
        points.append(trial[free])
        areas.append(np.full(free.sum(), 4 * np.pi * radius**2 / count))
    return np.vstack(points), np.concatenate(areas)


def conductor(points, areas, volts):
    """Energy in hartree and total surface charge for a perfect conductor."""
    own = 1.07 * np.sqrt(4 * np.pi / areas)
    width = own * np.sqrt(np.pi / 2)
    joint = (np.outer(width, width)
             / np.sqrt(width[:, None] ** 2 + width[None] ** 2))
    gap = np.linalg.norm(points[:, None] - points[None], axis=2)
    np.fill_diagonal(gap, 1.0)
    matrix = erf(joint * gap) / gap
    np.fill_diagonal(matrix, own)
    charges = -np.linalg.solve(matrix, volts)
    return 0.5 * charges @ volts, charges.sum()


ball_radius = 4.0
ball, ball_area = surface(np.zeros((1, 3)), [ball_radius])
for offset in (0.0, 1.5):
    volts = 1 / np.linalg.norm(ball - np.array([0, 0, offset]), axis=1)
    numeric = conductor(ball, ball_area, volts)[0]
    analytic = -0.5 * ball_radius / (ball_radius**2 - offset**2)
    assert abs(numeric / analytic - 1) < 0.015

permittivity = 78.0
cavity_scale = 1.2
atom_radius = {"H": 1.2, "N": 1.55, "O": 1.5, "Si": 2.1}
hydration, wet, surface_charge = {}, {}, {}
for name in ("SiH3NH2", "SiH3NH3+", "SiH3+", "NH3", "NH2-", "H2O", "H3O+"):
    radii = [cavity_scale * atom_radius[s] / BOHR for s in species[name][0]]
    points, areas = surface(shape[name], radii)
    energy, total = conductor(points, areas,
                              potential(hf_field[name], points))
    hydration[name] = (1 - 1 / permittivity) * energy
    surface_charge[name] = total
    wet[name] = e_mp2[name] + hydration[name]
d0_wet, dp_wet = change(*neutral_cut, wet), change(*cation_cut, wet)
transfer_wet = change(*transfer_sides, wet)
assert dp_wet < d0_wet
assert d0_wet - dp_wet < d0 - dp

# Size of thermal and zero-point terms.
temperature = 430.0


def translation(name):
    """T times translational entropy at 1 mol/L, in eV."""
    m = mass(name) * const.atomic_mass
    cell = (2 * np.pi * m * const.k * temperature / const.h**2) ** 1.5
    density = 1000.0 * const.N_A
    return (const.k * temperature / const.e
            * (2.5 + np.log(cell / density)))


def entropy_gain(cut):
    return sum(map(translation, cut[0])) - sum(map(translation, cut[1]))


def stretch_zero_point(parent, leaving):
    a, b = mass("SiH3+"), mass(leaving)
    reduced = a * b / (a + b) * const.atomic_mass / const.m_e
    return 0.5 * EV * np.sqrt(scan[parent][2][1] / reduced)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


to_n_per_m = EV * const.e / (BOHR * 1e-10) ** 2
for name in ("SiH3NH2", "SiH3NH3+"):
    length, minima, stiffness, index = scan[name]
    show(f"Si-N length {name}, HF relaxed", length, "angstrom", 3)
    show(f"Si-N length {name}, HF scan", minima[0], "angstrom", 3)
    show(f"Si-N length {name}, MP2 rigid scan", minima[1], "angstrom", 3)
    show(f"Si-N force constant {name}, MP2", stiffness[1] * to_n_per_m,
         "N/m", 0)
    show(f"Si-N Mayer index {name}, HF", index, "(no unit)")
show("Angle sum at N in SiH3NH2", angle_sum("SiH3NH2"), "degree", 1)
show("Bond lengthening, HF", scan["SiH3NH3+"][0] - scan["SiH3NH2"][0],
     "angstrom", 3)
show("Bond lengthening, MP2",
     scan["SiH3NH3+"][1][1] - scan["SiH3NH2"][1][1], "angstrom", 3)
for name in ("SiH3NH2", "SiH3NH3+", "SiH3+", "NH2-", "NH3"):
    show(f"MP2 energy {name}", e_mp2[name], "hartree", 5)
show("D0 neutral heterolysis, MP2", d0, "eV")
show("D+ cation heterolysis, MP2", dp, "eV")
show("D0 converted", d0 * KJ, "kJ/mol", 0)
show("D+ converted", dp * KJ, "kJ/mol", 0)
show("D0 - D+, MP2", d0 - dp, "eV")
show("D0, HF", d0_hf, "eV")
show("D+, HF", dp_hf, "eV")
show("PA of NH2-", pa_amide, "eV")
show("PA of SiH3NH2", pa_amine, "eV")
show("Homolysis of SiH3NH2", hom0, "eV")
show("Cleavage of SiH3NH3+ to SiH3 + NH3+", homp, "eV")
show("Unit charge at Si site, field of NH2-", site_amide, "eV")
show("Unit charge at Si site, field of NH3", site_ammonia, "eV")
show("Difference of the two site energies", site_gap, "eV")
show("SiH3+/NH3 separation in far test", distance * BOHR, "angstrom")
show("Far attraction, direct HF", far_direct * 1000, "meV", 1)
show("Far attraction, charge in NH3 potential", far_law * 1000, "meV", 1)
show("Proton transfer from H3O+ to SiH3NH2, gas", transfer, "eV")
show("Transfer plus D+, gas", transfer + dp, "eV")
show("Relative permittivity chosen for water", permittivity, "(no unit)", 0)
for name in hydration:
    show(f"Cavity energy {name}", hydration[name] * EV, "eV")
show("Surface charge around NH2-", surface_charge["NH2-"], "e")
show("D0 in water model", d0_wet, "eV")
show("D+ in water model", dp_wet, "eV")
show("D0 - D+ in water model", d0_wet - dp_wet, "eV")
show("Proton transfer in water model", transfer_wet, "eV")
show("Transfer plus D+ in water model", transfer_wet + dp_wet, "eV")
print(f"T*dS translation at {temperature:.0f} K, 1 mol/L: "
      f"neutral {entropy_gain(neutral_cut):.2f} eV, "
      f"cation {entropy_gain(cation_cut):.2f} eV")
print("Zero-point energy of Si-N stretch: "
      f"neutral {stretch_zero_point('SiH3NH2', 'NH2-'):.3f} eV, "
      f"cation {stretch_zero_point('SiH3NH3+', 'NH3'):.3f} eV")
print("checks complete")
```

Output:

```
Si-N length SiH3NH2, HF relaxed: 1.724 angstrom
Si-N length SiH3NH2, HF scan: 1.724 angstrom
Si-N length SiH3NH2, MP2 rigid scan: 1.731 angstrom
Si-N force constant SiH3NH2, MP2: 484 N/m
Si-N Mayer index SiH3NH2, HF: 1.00 (no unit)
Si-N length SiH3NH3+, HF relaxed: 1.922 angstrom
Si-N length SiH3NH3+, HF scan: 1.922 angstrom
Si-N length SiH3NH3+, MP2 rigid scan: 1.926 angstrom
Si-N force constant SiH3NH3+, MP2: 230 N/m
Si-N Mayer index SiH3NH3+, HF: 0.56 (no unit)
Angle sum at N in SiH3NH2: 357.3 degree
Bond lengthening, HF: 0.198 angstrom
Bond lengthening, MP2: 0.195 angstrom
MP2 energy SiH3NH2: -346.51966 hartree
MP2 energy SiH3NH3+: -346.86462 hartree
MP2 energy SiH3+: -290.33866 hartree
MP2 energy NH2-: -55.75283 hartree
MP2 energy NH3: -56.40197 hartree
D0 neutral heterolysis, MP2: 11.65 eV
D+ cation heterolysis, MP2: 3.37 eV
D0 converted: 1124 kJ/mol
D+ converted: 326 kJ/mol
D0 - D+, MP2: 8.28 eV
D0, HF: 11.92 eV
D+, HF: 3.21 eV
PA of NH2-: 17.66 eV
PA of SiH3NH2: 9.39 eV
Homolysis of SiH3NH2: 4.50 eV
Cleavage of SiH3NH3+ to SiH3 + NH3+: 5.56 eV
Unit charge at Si site, field of NH2-: -8.84 eV
Unit charge at Si site, field of NH3: -1.89 eV
Difference of the two site energies: 6.95 eV
SiH3+/NH3 separation in far test: 10.58 angstrom
Far attraction, direct HF: -58.3 meV
Far attraction, charge in NH3 potential: -57.0 meV
Proton transfer from H3O+ to SiH3NH2, gas: -2.07 eV
Transfer plus D+, gas: 1.30 eV
Relative permittivity chosen for water: 78 (no unit)
Cavity energy SiH3NH2: -0.10 eV
Cavity energy SiH3NH3+: -2.81 eV
Cavity energy SiH3+: -2.85 eV
Cavity energy NH3: -0.16 eV
Cavity energy NH2-: -3.46 eV
Cavity energy H2O: -0.23 eV
Cavity energy H3O+: -3.61 eV
Surface charge around NH2-: 0.94 e
D0 in water model: 5.45 eV
D+ in water model: 3.17 eV
D0 - D+ in water model: 2.27 eV
Proton transfer in water model: -1.40 eV
Transfer plus D+ in water model: 1.77 eV
T*dS translation at 430 K, 1 mol/L: neutral 0.52 eV, cation 0.52 eV
Zero-point energy of Si-N stretch: neutral 0.055 eV, cation 0.037 eV
checks complete
```
